# The Sommerfeld factor and the threshold laws of photoionisation and photodetachment: test program

```python
# Result under test (atomic units, E = k^2/2, eta = -Z/k for attraction by charge Z):
#  Sommerfeld factor C0^2 = 2 pi eta/(exp(2 pi eta)-1),
#  C_l^2 = C0^2 4^l prod_{s=1..l}(s^2+eta^2)/((2l+1)!)^2, with F_l ~ C_l (kr)^(l+1).
#  Energy-normalised wave u = N_l r^(l+1)+..., N_l^2 = (2/pi) k^(2l+1) C_l^2.
#  sigma = (4 pi^2 alpha/3) omega sum_l' lmax/(2l+1) D^2, D = int u_El' r u_b dr.
#  Attractive Coulomb tail: sigma finite at k=0. Short range: sigma ~ k^(2l'+1).
#  Hydrogen 1s: D^2 = 256 (1+k^2)^-5 exp(-4 atan(k)/k)/(1-exp(-2 pi/k)).
import numpy as np, mpmath as mp
from math import pi, factorial, sqrt, log, exp, atan, expm1
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn, spherical_yn, jv, yv, jvp, yvp, lpmv, eval_genlaguerre
from scipy.constants import alpha, physical_constants as pc
mp.mp.dps = 25
MB = pc['Bohr radius'][0]**2/1e-22
rel = lambda a, b: abs(a/b - 1)

def sommerfeld(eta): return 1.0 if eta == 0 else 2*pi*eta/expm1(2*pi*eta)
def C2(l, eta):
    return sommerfeld(eta)*4**l*np.prod([s*s+eta*eta for s in range(1, l+1)])/factorial(2*l+1)**2
def D2_H(k): return 256*(1+k*k)**-5*exp(-4*atan(k)/k)/(-expm1(-2*pi/k))
def sigma(omega, l, lf, D2): return 4*pi**2*alpha/3*omega*max(l, lf)/(2*l+1)*D2

def radial(V, l, E, R, Z0=0.0):
    """regular solution with u ~ r^(l+1); returns r -> (u, u')"""
    r0 = 1e-4
    s = solve_ivp(lambda r, y: [y[1], (l*(l+1)/r**2 + 2*V(r) - 2*E)*y[0]], (r0, R),
                  [1 - Z0*r0/(l+1), (l+1)/r0 - Z0*(l+2)/(l+1)], method='DOP853',
                  rtol=1e-10, atol=1e-12, dense_output=True)
    return lambda r: s.sol(r)*r0**(l+1)
def N2_milne(sol, R, E, Z, L2):
    """N^2 from the second-order phase-amplitude invariant in w = 2E+2Z/r-L2/r^2"""
    def Q(r):
        w, w1, w2 = 2*E+2*Z/r-L2/r**2, -2*Z/r**2+2*L2/r**3, 4*Z/r**3-6*L2/r**4
        return sqrt(w - w2/(4*w) + 5*w1**2/(16*w*w))
    u, du = sol(R); q = Q(R); dq = (Q(R+0.05)-Q(R-0.05))/0.1
    return 2/pi/(q*u*u + (du + dq/(2*q)*u)**2/q)
def N2_free(sol, R, k, l):
    u, du = sol(R); x = k*R
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    dj, dy = j + x*spherical_jn(l, x, True), y + x*spherical_yn(l, x, True)
    a, b = u*dy - du/k*x*y, x*j*du/k - dj*u
    return 2/pi/(k*(a*a+b*b))
def fd(V, l, R, h, **sel):
    r = h*np.arange(1, int(round(R/h)))
    E, v = eigh_tridiagonal(1/h**2 + l*(l+1)/(2*r*r) + V(r), -0.5/h**2*np.ones(len(r)-1), **sel)
    return r, E, v/sqrt(h)

# Gamma identity from the Euler integral (t = e^x)
x = np.linspace(-40, 5, 20001)
for eta in (0.5, -1.5):
    g = np.sum(np.exp((1+1j*eta)*x - np.exp(x)))*(x[1]-x[0])
    assert rel(exp(-pi*eta)*abs(g)**2, sommerfeld(eta)) < 1e-8
# C_l from direct integration; hypergeometric form; asymptotic phase
def F(l, eta, rho):
    return sqrt(C2(l, eta))*rho**(l+1)*mp.exp(1j*rho)*mp.hyp1f1(l+1+1j*eta, 2*l+2, -2j*rho)
print("C_l^2 (dimensionless), Z=+1 attractive, Z=-1 repulsive: formula, ODE")
for Z, k, R in ((1, 0.05, 2000.), (1, 1.0, 300.), (-1, 0.5, 400.)):
    for l in (0, 1, 2):
        eta = -Z/k; sol = radial(lambda r: -Z/r, l, k*k/2, R, Z)
        c2 = N2_milne(sol, R, k*k/2, Z, l*(l+1))*pi/2/k**(2*l+1)
        assert rel(c2, C2(l, eta)) < 1e-5
        assert abs(sqrt(c2)*k**(l+1)*sol(7.0)[0] - F(l, eta, 7*k)) < 1e-5
        if abs(eta) < 3:
            rho = mp.mpf(10)**4
            ph = rho - eta*mp.log(2*rho) - l*mp.pi/2 + mp.im(mp.loggamma(l+1+1j*eta))
            assert abs(F(l, eta, rho) - mp.sin(ph)) < 1e-3   # corrections O(1/rho)
        if l < 2: print(f" k={k} 1/a0 eta={eta:g} l={l}: {C2(l, eta):.6g} {c2:.6g}")
# parabolic wave: equation, unit incoming flux, density at origin, partial waves
for eta in (-1.0, 1.5):
    psi = lambda X, Y, W: (mp.exp(-pi*eta/2)*mp.gamma(1+1j*eta)*mp.exp(1j*W)
                           *mp.hyp1f1(-1j*eta, 1, 1j*(mp.sqrt(X*X+Y*Y+W*W)-W)))   # k = 1
    p = (mp.mpf('0.7'), mp.mpf('0.4'), mp.mpf('-1.1')); rp = mp.sqrt(sum(c*c for c in p))
    lap = sum(mp.diff(psi, p, n) for n in ((2, 0, 0), (0, 2, 0), (0, 0, 2)))
    assert abs(lap + (1 - 2*eta/rp)*psi(*p)) < 1e-8
    assert abs(abs(psi(0, 0, -1e4))**2 - 1) < 1e-3
    assert rel(float(abs(psi(0, 0, 0))**2), sommerfeld(eta)) < 1e-10
    for l in (0, 2):
        pr = mp.quad(lambda c: psi(3*mp.sqrt(1-c*c), 0, 3*c)*mp.legendre(l, c), [-1, 0, 1])/2
        assert abs(pr - 1j**l*mp.expj(mp.im(mp.loggamma(l+1+1j*eta)))*F(l, eta, 3)/3) < 1e-8
# zero-energy limit of N_l^2
for l in (0, 1, 2):
    sol = radial(lambda r: -1/r, l, 0.0, 2000., 1); n2 = N2_milne(sol, 2000., 0.0, 1, l*(l+1))
    assert rel(n2, 4*4**l/factorial(2*l+1)**2) < 1e-5
    assert abs(sqrt(n2)*sol(5.0)[0] - sqrt(10)*jv(2*l+1, sqrt(40))) < 1e-5
    print(f"N_l^2 at E=0, Z=1, l={l}: {n2:.6g} a.u.")
# angular factor
c, wc = np.polynomial.legendre.leggauss(20)
th = lambda l, m: lpmv(m, l, c)*sqrt((2*l+1)/2*factorial(l-m)/factorial(l+m))
for l, lf in ((0, 1), (1, 0), (1, 2), (2, 3)):
    s = sum(np.sum(wc*th(l, abs(m))*c*th(lf, abs(m)))**2 for m in range(-min(l, lf), min(l, lf)+1))
    assert rel(s/(2*l+1), max(l, lf)/(3*(2*l+1))) < 1e-12

# hydrogen 1s
xg, wg = np.polynomial.legendre.leggauss(200); rg, wg = 30*(xg+1), 30*wg
u1s = 2*rg*np.exp(-rg)
print("H 1s sigma (a0^2): k, omega(Ha), formula, ODE, free p, free*C0^2, free*9C1^2")
for k in (0.0, 0.02, 0.1, 0.3, 1.0):
    E = k*k/2; R = 2000. if k < 0.2 else 400.; om = 0.5 + E
    sol = radial(lambda r: -1/r, 1, E, R, 1)
    d2 = N2_milne(sol, R, E, 1, 2)*np.sum(wg*sol(rg)[0]*rg*u1s)**2
    if k == 0:
        sig0 = 2**9*pi**2*alpha/(3*exp(4)); assert rel(sigma(om, 0, 1, d2), sig0) < 1e-5
        print(f" threshold D^2={d2:.5f} a.u., df/dE={d2/3:.5f} 1/Ha"); dfdE0 = d2/3
        print(f" threshold sigma={sig0:.5f} a0^2 = {sig0*MB:.4f} Mb"); continue
    assert rel(d2, D2_H(k)) < 1e-5
    fr = 2*k/pi*np.sum(wg*rg*spherical_jn(1, k*rg)*rg*u1s)**2
    assert rel(fr, 512/pi*k**3/(1+k*k)**6) < 1e-8
    if k == 0.02: assert rel(fr*9*C2(1, -1/k)/d2, 4*exp(4)) < 3e-3   # O(k^2)
    print(f" {k} {om:.4f} " + " ".join(f"{sigma(om, 0, 1, v):.4g}" for v in
          (D2_H(k), d2, fr, fr*sommerfeld(-1/k), fr*9*C2(1, -1/k))))
print(f"overshoot factor 4 e^4 = {4*exp(4):.2f}")
def f_line(n):
    u = sqrt((2/n)**3/(2*n*(n+1)*n*(n-1)))*rg*(2*rg/n)*np.exp(-rg/n)*eval_genlaguerre(n-2, 3, 2*rg/n)
    return 2/3*(0.5-0.5/n**2)*np.sum(wg*u*rg*u1s)**2
assert rel(30**3*f_line(30), dfdE0*(1+8/(3*900))) < 1e-4
print("n^3 f(1s-np) (1/Ha), n=5,10,30: " + " ".join(f"{n**3*f_line(n):.5f}" for n in (5, 10, 30)))
disc = sum(f_line(n) for n in range(2, 201)) + dfdE0/(2*200.5**2)
cont = quad(lambda k: (1+k*k)/3*D2_H(k)*k, 0, np.inf, epsabs=1e-11)[0]
assert abs(disc+cont-1) < 1e-6
print(f"TRK: lines {disc:.6f} + continuum {cont:.6f} = {disc+cont:.6f}")
# box diagonalisation: energy normalisation from the level density
h = 0.025; r, En, v = fd(lambda r: -1/r, 1, 300., h, select='v', select_range=(-0.01, 0.12))
Dn = h*(v.T @ (2*r*r*np.exp(-r))); worst = 0; first = None
for n in range(2, len(En)-2):
    if En[n] > 0:
        d2 = Dn[n]**2/((En[n-2]-8*En[n-1]+8*En[n+1]-En[n+2])/12)
        worst = max(worst, rel(d2, D2_H(sqrt(2*En[n])))); first = first or (En[n], d2)
assert 0 < worst < 2e-3   # finite-difference grid and level-spacing stencil
print(f"box R=300 a0: E={first[0]:.2e} Ha, D^2={first[1]:.4f} a.u.; worst rel. dev. {worst:.1e}")
# weak Gaussian pulse: excitation probability against sigma times photon fluence
F0, tau, om0 = 1e-3, 60., 0.55; dz, wn = Dn/sqrt(3), En+0.5
def tdse(t, a):
    f = -1j*F0*exp(-t*t/(2*tau*tau))*np.cos(om0*t); cp = dz*np.exp(1j*wn*t)
    return np.concatenate(([f*np.sum(cp.conj()*a[1:])], f*cp*a[0]))
a0 = np.zeros(len(En)+1, complex); a0[0] = 1
P = np.sum(abs(solve_ivp(tdse, (-360, 360), a0, method='DOP853', rtol=1e-8, atol=1e-11,
                         max_step=2.0).y[1:, -1])**2)
W = F0**2*tau*sqrt(pi)/(8*pi*alpha)
Pf = quad(lambda w: sigma(w, 0, 1, D2_H(sqrt(2*w-1)))/w*W*tau/sqrt(pi)*exp(-(tau*(w-om0))**2),
          0.5, 0.65, points=[om0])[0]
assert rel(P, Pf) < 3e-3
print(f"pulse F0={F0}, tau={tau}, omega={om0} a.u.: P={P:.4e}, sigma*fluence={Pf:.4e}")

# model atom with a core and Coulomb tail
Va = lambda r: -(1+2*np.exp(-2*r))/r
h = 0.01; r, Eb, v = fd(Va, 1, 80., h, select='i', select_range=(0, 0)); ub = abs(v[:, 0])
print(f"model atom -(1+2exp(-2r))/r: p state E={Eb[0]:.4f} Ha; sigma (a0^2) at k=0,0.005,0.1")
for lf in (0, 2):
    out = []
    for k in (0.0, 0.005, 0.1):
        sol = radial(Va, lf, k*k/2, 2000., 3); n2 = N2_milne(sol, 2000., k*k/2, 1, lf*(lf+1))
        out.append((n2, sqrt(n2)*h*np.sum(sol(r)[0]*r*ub), k*k/2 - Eb[0]))
        if k == 0:
            R = 60.; z = sqrt(8*R); nu = 2*lf+1; t = sqrt(2*R)
            M = [[t*jv(nu, z), t*yv(nu, z)],
                 [jv(nu, z)/t + 2*jvp(nu, z), yv(nu, z)/t + 2*yvp(nu, z)]]
            ab = np.linalg.solve(M, sol(R))
    assert rel(out[1][0], 1/(ab @ ab)) < 1e-2 and rel(out[0][0], 1/(ab @ ab)) < 1e-5
    assert out[0][1]**2 > 1e-3 and rel(out[1][1], out[0][1]) < 1e-2
    print(f" p->l={lf}: a={ab[0]:.4g} b={ab[1]:.4g} sigma "
          + " ".join(f"{sigma(o[2], 1, lf, o[1]**2):.4g}" for o in out))

# model anions: Wigner law, exponent and coefficient
print("anion -V0 exp(-r^2/4): slope dlnD^2/dlnk, D^2/k^(2l+1) predicted, computed (a.u.)")
for V0, l, finals in ((0.5, 0, (1,)), (1.7, 1, (0, 2))):
    Vg = lambda r: -V0*np.exp(-r*r/4); R = 120.
    r, Eb, v = fd(Vg, l, R, h, select='i', select_range=(0, 0)); ub = abs(v[:, 0])
    assert Eb[0] < -0.01
    print(f" V0={V0} Ha, initial l={l}, E={Eb[0]:.4f} Ha")
    for lf in finals:
        def d2(k):
            sol = radial(Vg, lf, k*k/2, R)
            return N2_free(sol, R, k, lf)*(h*np.sum(sol(r)[0]*r*ub))**2
        slope = log(d2(0.004)/d2(0.002))/log(2)
        s0 = radial(Vg, lf, 0.0, R); u, du = s0(R); A = (lf*u+R*du)/((2*lf+1)*R**(lf+1))
        D0 = h*np.sum(s0(r)[0]*r*ub); dfac = factorial(2*lf+1)/(2**lf*factorial(lf))
        pred, got = 2/pi*(D0/A/dfac)**2, d2(0.001)/0.001**(2*lf+1)
        assert abs(slope-(2*lf+1)) < 0.01 and rel(got, pred) < 2e-3   # O(k^2)
        print(f"  ->l={lf}: A={A:.4g} D0={D0:.4g} slope {slope:.4f} coef {pred:.5g} {got:.5g}")
        print("   sigma (a0^2) at k=0.01,0.03,0.1: " + " ".join(
            f"{sigma(k*k/2-Eb[0], l, lf, d2(k)):.4g}" for k in (0.01, 0.03, 0.1)))
# long-range tails and the zero-energy state
print("slope dlnN^2/dlnk between k=0.002 and 0.004: computed, predicted")
lam = (-1+sqrt(1+4*(2-2*0.5)))/2
for name, V, l, L2, want in (("-0.5/(r^2+1), l=1", lambda r: -0.5/(r*r+1), 1, 1.0, 2*lam+1),
                             ("alpha_p=4, l=0", lambda r: -2/(r*r+1)**2, 0, 0.0, 1.0),
                             ("alpha_p=3, l=0", lambda r: -1.5/(r*r+1)**2, 0, 0.0, -1.0)):
    n2 = [N2_milne(radial(V, l, k*k/2, 40/k), 40/k, k*k/2, 0, L2) for k in (0.002, 0.004)]
    slope = log(n2[1]/n2[0])/log(2)
    assert abs(slope-want) < 0.01
    print(f" {name}: {slope:.4f} {want:.4f}")
print("checks complete")
```

Printed output:

```
C_l^2 (dimensionless), Z=+1 attractive, Z=-1 repulsive: formula, ODE
 k=0.05 1/a0 eta=-20 l=0: 125.664 125.664
 k=0.05 1/a0 eta=-20 l=1: 5599.02 5599.02
 k=1.0 1/a0 eta=-1 l=0: 6.29494 6.29494
 k=1.0 1/a0 eta=-1 l=1: 1.39888 1.39888
 k=0.5 1/a0 eta=2 l=0: 4.38234e-05 4.38234e-05
 k=0.5 1/a0 eta=2 l=1: 2.43463e-05 2.43463e-05
N_l^2 at E=0, Z=1, l=0: 4 a.u.
N_l^2 at E=0, Z=1, l=1: 0.444444 a.u.
N_l^2 at E=0, Z=1, l=2: 0.00444444 a.u.
H 1s sigma (a0^2): k, omega(Ha), formula, ODE, free p, free*C0^2, free*9C1^2
 threshold D^2=4.68880 a.u., df/dE=1.56293 1/Ha
 threshold sigma=0.22513 a0^2 = 6.3043 Mb
 0.02 0.5002 0.2249 0.2249 6.248e-05 0.01963 49.09
 0.1 0.5050 0.2192 0.2192 0.007445 0.4678 47.25
 0.3 0.5450 0.1787 0.1787 0.1373 2.876 34.83
 1.0 1.0000 0.03326 0.03326 0.2445 1.539 3.079
overshoot factor 4 e^4 = 218.39
n^3 f(1s-np) (1/Ha), n=5,10,30: 1.74229 1.60537 1.56757
TRK: lines 0.565004 + continuum 0.434996 = 1.000000
box R=300 a0: E=8.30e-04 Ha, D^2=4.6602 a.u.; worst rel. dev. 4.8e-05
pulse F0=0.001, tau=60.0, omega=0.55 a.u.: P=1.8456e-04, sigma*fluence=1.8458e-04
model atom -(1+2exp(-2r))/r: p state E=-0.1337 Ha; sigma (a0^2) at k=0,0.005,0.1
 p->l=0: a=0.07939 b=-0.2819 sigma 0.03668 0.03667 0.03369
 p->l=2: a=9.48 b=-0.0831 sigma 0.5416 0.5415 0.4885
anion -V0 exp(-r^2/4): slope dlnD^2/dlnk, D^2/k^(2l+1) predicted, computed (a.u.)
 V0=0.5 Ha, initial l=0, E=-0.0189 Ha
  ->l=1: A=0.4736 D0=1656 slope 2.9982 coef 8.6472e+05 8.6463e+05
   sigma (a0^2) at k=0.01,0.03,0.1: 0.001554 0.03944 0.7833
 V0=1.7 Ha, initial l=1, E=-0.0406 Ha
  ->l=0: A=-0.3357 D0=-22.25 slope 0.9992 coef 2795.6 2795.5
   sigma (a0^2) at k=0.01,0.03,0.1: 0.03621 0.1059 0.2693
  ->l=2: A=0.1997 D0=1923 slope 4.9992 coef 2.6226e+05 2.6224e+05
   sigma (a0^2) at k=0.01,0.03,0.1: 6.79e-08 1.603e-05 0.004831
slope dlnN^2/dlnk between k=0.002 and 0.004: computed, predicted
 -0.5/(r^2+1), l=1: 2.2360 2.2361
 alpha_p=4, l=0: 0.9994 1.0000
 alpha_p=3, l=0: -0.9997 -1.0000
checks complete
```
